# Why a half-metal induces semiconductor gap states in one spin channel: a program that tests the result

```python
"""Result under test: at a half-metal/semiconductor interface without spin-orbit
coupling, the gap-state density in semiconductor layer n for one spin is
  rho(n,E) = tc^2 |gS(n,1)|^2 rhoM(E) / |1 - tc^2 gM gS|^2 ,
so a continuum needs metal states of the SAME spin (rhoM > 0). In the minority
gap only isolated bound states, roots of 1 = tc^2 gM gS, can occur.
gM, gS: end-site Green functions of the separate half-infinite chains;
rhoM = -Im gM / pi; tc: interface hopping. One orbital per layer, fixed k_parallel.
Metal layers: ... B A B A | semiconductor. Energies in eV from semiconductor
midgap, lengths in nm. Parameters are round model values.
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.linalg import eigh_tridiagonal
from scipy.optimize import brentq

HALF_GAP = 0.7            # semiconductor site energies are -/+ HALF_GAP
T_SEMI, T_METAL, T_INT = 3.0, 1.0, 1.5
SPACING = 0.14
MAJ = (-2.25, -0.75)      # metal site energies (A, B), majority
MINO = (0.25, -0.25)      # metal site energies (A, B), minority
EDGE = 0.25               # minority gap is (-EDGE, EDGE)
LOW_FIRST = (-HALF_GAP, HALF_GAP)
HIGH_FIRST = (HALF_GAP, -HALF_GAP)
N_SEMI = 80


def end_green(energy, sites, hop):
    """Retarded end-site Green function of an alternating half-infinite chain."""
    x, y = energy - sites[0], energy - sites[1]
    p = x * y
    if p < 0:
        return (1 - np.exp(-2 * np.arcsinh(np.sqrt(-p) / (2 * hop)))) / x
    assert 0 < p < 4 * hop**2, "energy outside the treated range"
    root = np.sqrt(4 * hop**2 * p - p**2)
    return (p - 1j * np.sign(x) * root) / (2 * hop**2 * x)


def kappa(energy):
    return np.arcsinh(np.sqrt(HALF_GAP**2 - energy**2) / (2 * T_SEMI)) / SPACING


def density(layer, energy, metal, semi=LOW_FIRST):
    """Closed formula for the density of states in one semiconductor layer."""
    g_m = end_green(energy, metal, T_METAL)
    g_s = end_green(energy, semi, T_SEMI)
    pairs, odd = divmod(layer - 1, 2)
    amp = g_s * np.exp(-2 * kappa(energy) * SPACING * pairs)
    if odd:
        amp *= T_SEMI * end_green(energy, semi[::-1], T_SEMI)
    rho_m = -np.imag(g_m) / np.pi
    return T_INT**2 * amp**2 * rho_m / abs(1 - T_INT**2 * g_m * g_s)**2


def finite_chain(metal, semi, n_metal):
    diag = np.concatenate([np.tile(metal[::-1], n_metal // 2),
                           np.tile(semi, N_SEMI // 2)])
    off = np.concatenate([np.full(n_metal - 1, T_METAL), [T_INT],
                          np.full(N_SEMI - 1, T_SEMI)])
    return diag, off


def gap_levels(metal, semi, n_metal):
    diag, off = finite_chain(metal, semi, n_metal)
    return eigh_tridiagonal(diag, off, eigvals_only=True, select='v',
                            select_range=(-EDGE + 1e-7, EDGE - 1e-7))


def window(energy):
    return np.cos(np.pi * energy / (2 * EDGE))**4


# ---- Majority continuum: finite-chain eigenstates against the closed formula
layers = [1, 2, 3, 8]
weights = {}
for n_metal in (1000, 2000):
    diag, off = finite_chain(MAJ, LOW_FIRST, n_metal)
    ev, vec = eigh_tridiagonal(diag, off, select='v', select_range=(-EDGE, EDGE))
    weights[n_metal] = np.array([np.sum(window(ev) * vec[n_metal + n - 1]**2)
                                 for n in layers])
formula_weights = np.array([
    quad(lambda e, n=n: window(e) * density(n, e, MAJ), -EDGE, EDGE,
         epsabs=1e-12, epsrel=1e-10)[0] for n in layers])
assert np.allclose(weights[2000], formula_weights, rtol=1e-4, atol=0)
chain_shift = np.max(abs(weights[2000] / weights[1000] - 1))
assert chain_shift < 1e-3

maj_levels = {n: gap_levels(MAJ, LOW_FIRST, n) for n in (1000, 2000)}
min_levels = {n: gap_levels(MINO, LOW_FIRST, n) for n in (1000, 2000)}
assert abs(len(maj_levels[2000]) / len(maj_levels[1000]) - 2) < 0.05
spacings = {n: np.max(np.diff(maj_levels[n])) for n in (1000, 2000)}
assert abs(spacings[1000] / spacings[2000] - 2) < 0.1
assert len(min_levels[1000]) == len(min_levels[2000]) == 0

# ---- Minority interface state when two high-energy sites meet
raises = [0.0, 0.05, 0.10]       # lateral dispersion of site A, minority
bound = []
for up in raises:
    metal = (MINO[0] + up, MINO[1])

    def condition(e, metal=metal):
        return (1 - T_INT**2 * end_green(e, metal, T_METAL)
                * end_green(e, HIGH_FIRST, T_SEMI))

    root = brentq(condition, -EDGE + 1e-10, metal[0] - 1e-10)
    found = gap_levels(metal, HIGH_FIRST, 1000)
    assert len(found) == 1 and abs(found[0] - root) < 1e-7
    bound.append(root)
assert bound[0] < bound[1] < bound[2] < EDGE

# ---- Spinor Green function: independent densities, spin mixing, tilted moment
ID2 = np.eye(2)
SX = np.array([[0, 1], [1, 0]], dtype=complex)
SZ = np.diag([1.0, -1.0])
ETA = 1e-6                       # broadening in the metal only, eV


def spinor_density(energy, lam_metal=0.0, lam_semi=0.0, tilt=0.0):
    """Majority and minority densities in all semiconductor layers."""
    hop = T_METAL * ID2 + 1j * lam_metal * SX
    mean = [(u + v) / 2 for u, v in zip(MAJ, MINO)]
    exch = [(v - u) / 2 for u, v in zip(MAJ, MINO)]

    def cell(angle):
        axis = np.cos(angle) * SZ + np.sin(angle) * SX
        return np.block([[mean[1] * ID2 - exch[1] * SZ, hop.conj().T],
                         [hop, mean[0] * ID2 - exch[0] * axis]])

    link = np.zeros((4, 4), dtype=complex)
    link[:2, 2:] = hop
    z = (energy + 1j * ETA) * np.eye(4)
    bulk, surf = cell(0.0), cell(0.0)
    a, b = link.copy(), link.conj().T.copy()
    for _ in range(80):          # decimation: chain length doubles each time
        g = np.linalg.inv(z - bulk)
        agb, bga = a @ g @ b, b @ g @ a
        surf, bulk = surf + agb, bulk + agb + bga
        a, b = a @ g @ a, b @ g @ b
        if max(abs(a).max(), abs(b).max()) < 1e-14:
            break
    else:
        raise RuntimeError("decimation did not converge")
    g = np.linalg.inv(z - surf)
    g = np.linalg.inv(z - cell(tilt) - link @ g @ link.conj().T)
    hop_s = T_SEMI * ID2 + 1j * lam_semi * SX
    lower = np.kron(np.eye(N_SEMI, k=-1), hop_s)
    ham = (np.kron(np.diag(np.tile(LOW_FIRST, N_SEMI // 2)), ID2)
           + lower + lower.conj().T)
    ham[:2, :2] += T_INT**2 * g[2:, 2:]
    full = np.linalg.inv(energy * np.eye(2 * N_SEMI) - ham)
    rho = -np.imag(np.diag(full)) / np.pi
    return rho[0::2], rho[1::2]


E_IN, E_OUT = 0.0, 0.40
up_in, down_in = spinor_density(E_IN)
up_out, down_out = spinor_density(E_OUT)
for n in (1, 2, 3, 8):
    assert abs(up_in[n - 1] / density(n, E_IN, MAJ) - 1) < 1e-3
    assert abs(up_out[n - 1] / density(n, E_OUT, MAJ) - 1) < 1e-3
    assert abs(down_out[n - 1] / density(n, E_OUT, MINO) - 1) < 1e-3
assert np.max(abs(down_in)) < 1e-5
assert abs(up_in[2] / up_in[0] / np.exp(-4 * kappa(E_IN) * SPACING) - 1) < 1e-4


def share(**mixing):
    up, down = spinor_density(E_IN, **mixing)
    return down.sum() / up.sum()


LAM_M, LAM_S = 0.05, 0.10        # rough spin-orbit scales, eV
soc_metal = share(lam_metal=LAM_M)
assert abs(share(lam_metal=LAM_M / 2) / share(lam_metal=LAM_M / 4) - 4) < 0.2
up_s, down_s = spinor_density(E_IN, lam_semi=LAM_S)
for n in (2, 4, 8):
    expected = np.tan((n - 1) * np.arctan(LAM_S / T_SEMI))**2
    assert abs(down_s[n - 1] / up_s[n - 1] / expected - 1) < 2e-3
COS_TILT = 0.95
tilt_share = share(tilt=np.arccos(COS_TILT))
assert abs(share(tilt=0.10) / share(tilt=0.05) - 4) < 0.2

# ---- Band-edge mass from the Bloch matrix, against the two-band expression
HB2M = const.hbar**2 / const.m_e / const.e * 1e18     # eV nm^2


def upper_band(q):
    """q is measured from the zone boundary, where the gap lies."""
    c = 2 * T_SEMI * np.cos((np.pi / (2 * SPACING) + q) * SPACING)
    return np.linalg.eigvalsh([[-HALF_GAP, c], [c, HALF_GAP]])[1]


dq = 1e-3
curvature = (upper_band(dq) - 2 * upper_band(0) + upper_band(-dq)) / dq**2
mass = HB2M / curvature
assert abs(mass / (HB2M * HALF_GAP / (4 * T_SEMI**2 * SPACING**2)) - 1) < 1e-3

# ---- Sizes of other neglected effects
k0 = kappa(E_IN)
depth = 1 / (2 * k0)
kT = const.k * 300 / const.e
activation = np.exp(-EDGE / kT)
DOPING, BARRIER, EPS_R = 1e17, 0.7, 13.0              # cm^-3, V, rough
field = np.sqrt(2 * const.e * DOPING * 1e6 * BARRIER / (EPS_R * const.epsilon_0))
drop = field * depth * 1e-9                           # V


def lateral_sum(x):
    """Equal sources at all k; isotropic two-band decay sqrt(k0^2 + k^2)."""
    return quad(lambda k: k * np.exp(-2 * x * np.hypot(k0, k)), 0, 40,
                epsabs=1e-14, epsrel=1e-11)[0]


X_REF = 1.0
log_slope = (np.log(lateral_sum(X_REF + 1e-3))
             - np.log(lateral_sum(X_REF - 1e-3))) / 2e-3
depth_avg = -1 / log_slope
closed_slope = -2 * k0 - (k0 / 2 + 0.5) / (k0 / 2 + 0.25)   # at x = 1 nm
assert abs(log_slope / closed_slope - 1) < 1e-4

# ---- Output
g_m = end_green(E_IN, MAJ, T_METAL)
g_min = end_green(E_IN, MINO, T_METAL)
g_s = end_green(E_IN, LOW_FIRST, T_SEMI)
print(f"semiconductor gap {2*HALF_GAP:.2f} eV; minority gap {2*EDGE:.2f} eV")
print(f"hoppings semi, metal, interface: {T_SEMI}, {T_METAL}, {T_INT} eV")
print(f"layer spacing {SPACING} nm; band-edge mass {mass:.4f} m_e")
print(f"metal sites A,B majority {MAJ} eV; minority {MINO} eV")
print(f"kappa at midgap {k0:.4f} 1/nm; density decay length {depth:.4f} nm")
print(f"density factor per two layers {np.exp(-4*k0*SPACING):.4f}")
print(f"midgap gS {g_s:.4f} 1/eV; minority gM {g_min:.4f} 1/eV")
print(f"midgap majority gM {g_m.real:.4f} {g_m.imag:+.4f} i 1/eV")
print(f"midgap majority metal end density {-g_m.imag/np.pi:.4f} 1/eV")
print(f"majority |1-tc^2 gM gS|^2 {abs(1-T_INT**2*g_m*g_s)**2:.4f}")
print(f"minority 1-tc^2 gM gS {1-T_INT**2*g_min*g_s:.4f}")
for n in (1, 2, 3, 8):
    print(f"midgap majority density, layer {n}: {density(n,E_IN,MAJ):.5f} 1/eV")
print(f"midgap majority density, all layers: {up_in.sum():.4f} 1/eV")
print(f"midgap minority density, formula: {density(1,E_IN,MINO):.1f} 1/eV")
print(f"same, numerical maximum: {np.max(abs(down_in)):.1e} 1/eV"
      f" (metal broadening {ETA:.0e} eV)")
print(f"layer 1 at {E_OUT:.2f} eV: majority {density(1,E_OUT,MAJ):.5f},"
      f" minority {density(1,E_OUT,MINO):.5f} 1/eV")
for i, n in enumerate(layers):
    print(f"window weight layer {n}: chain {weights[2000][i]:.7f},"
          f" formula {formula_weights[i]:.7f}")
print(f"largest relative shift, metal 1000 to 2000 layers: {chain_shift:.1e}")
for n in (1000, 2000):
    print(f"{n} metal layers: levels in minority gap, majority"
          f" {len(maj_levels[n])}, minority {len(min_levels[n])}")
    print(f"  largest majority level spacing {1000*spacings[n]:.3f} meV")
for up, e in zip(raises, bound):
    print(f"other termination, A raised {up:.2f} eV: minority state {e:.4f} eV")
print(f"metal spin-orbit hopping {LAM_M} eV: min/maj {100*soc_metal:.3f} %")
print(f"semi spin-orbit hopping {LAM_S} eV: min/maj all layers"
      f" {100*down_s.sum()/up_s.sum():.3f} %")
print(f"  same, layer 8 only: {100*down_s[7]/up_s[7]:.3f} %")
print(f"last A moment tilted, cosine {COS_TILT}: min/maj {100*tilt_share:.2f} %")
print(f"kT at 300 K {1000*kT:.2f} meV; exp(-{EDGE} eV/kT) {activation:.1e}")
print(f"doping {DOPING:.0e} cm^-3, bending {BARRIER} V, eps_r {EPS_R}")
print(f"depletion field {field*1e-8:.3f} MV/cm; drop over decay length"
      f" {1000*drop:.2f} mV")
print(f"k-averaged decay length at {X_REF:.1f} nm: {depth_avg:.3f} nm")
print("PASS")
```

Running it gives:

```
semiconductor gap 1.40 eV; minority gap 0.50 eV
hoppings semi, metal, interface: 3.0, 1.0, 1.5 eV
layer spacing 0.14 nm; band-edge mass 0.0756 m_e
metal sites A,B majority (-2.25, -0.75) eV; minority (0.25, -0.25) eV
kappa at midgap 0.8315 1/nm; density decay length 0.6014 nm
density factor per two layers 0.6277
midgap gS 0.2967 1/eV; minority gM -0.8828 1/eV
midgap majority gM 0.3750 -0.4390 i 1/eV
midgap majority metal end density 0.1397 1/eV
majority |1-tc^2 gM gS|^2 0.6479
minority 1-tc^2 gM gS 1.5893
midgap majority density, layer 1: 0.04272 1/eV
midgap majority density, layer 2: 0.03385 1/eV
midgap majority density, layer 3: 0.02682 1/eV
midgap majority density, layer 8: 0.00837 1/eV
midgap majority density, all layers: 0.2057 1/eV
midgap minority density, formula: -0.0 1/eV
same, numerical maximum: 8.8e-08 1/eV (metal broadening 1e-06 eV)
layer 1 at 0.40 eV: majority 0.00893, minority 0.02797 1/eV
window weight layer 1: chain 0.0080905, formula 0.0080905
window weight layer 2: chain 0.0063026, formula 0.0063026
window weight layer 3: chain 0.0050911, formula 0.0050911
window weight layer 8: chain 0.0015702, formula 0.0015702
largest relative shift, metal 1000 to 2000 layers: 1.1e-10
1000 metal layers: levels in minority gap, majority 123, minority 0
  largest majority level spacing 4.347 meV
2000 metal layers: levels in minority gap, majority 248, minority 0
  largest majority level spacing 2.175 meV
other termination, A raised 0.00 eV: minority state 0.0921 eV
other termination, A raised 0.05 eV: minority state 0.1196 eV
other termination, A raised 0.10 eV: minority state 0.1460 eV
metal spin-orbit hopping 0.05 eV: min/maj 0.659 %
semi spin-orbit hopping 0.1 eV: min/maj all layers 3.500 %
  same, layer 8 only: 5.644 %
last A moment tilted, cosine 0.95: min/maj 5.04 %
kT at 300 K 25.85 meV; exp(-0.25 eV/kT) 6.3e-05
doping 1e+17 cm^-3, bending 0.7 V, eps_r 13.0
depletion field 0.140 MV/cm; drop over decay length 8.39 mV
k-averaged decay length at 1.0 nm: 0.329 nm
PASS
```
